# Exit probability of a drifting and diffusing ion in a film: verification in Python

```python
"""Exit of a drifting, diffusing ion from a film 0 < x < L with absorbing faces.

Result under test: the probability of leaving at L before 0 is
    p(x) = (1 - exp(-kappa x)) / (1 - exp(-kappa L)),   kappa = v / D,
with v the drift velocity (positive towards L) and D the diffusion coefficient.
For v -> 0 it tends to x/L. The mean exit time is (L p - x)/v.
For thermally activated hops the formula holds with kappa = force/(kT), which
is close to the measured v/D only when force*(hop length) is small beside kT.
Lengths are in nm, energies in eV, times in s unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import digamma

rng = np.random.default_rng(12345)


def exit_probability(x, length, kappa):
    if kappa == 0:
        return x / length
    return np.expm1(-kappa * x) / np.expm1(-kappa * length)


def solve_walk(rate_right, rate_left, start):
    """Forward rate equations on interior sites 1..N-1, integrated over all time.
    Returns probability of right exit, of left exit, and mean exit time."""
    matrix = (np.diag(rate_right + rate_left)
              + np.diag(-rate_right[:-1], -1) + np.diag(-rate_left[1:], 1))
    source = np.zeros(len(rate_right))
    source[start - 1] = 1.0
    time_spent = np.linalg.solve(matrix, source)
    return (rate_right[-1] * time_spent[-1], rate_left[0] * time_spent[0],
            time_spent.sum())


def solve_transport(x, length, velocity, diffusion, cells):
    """Central-difference form of the forward drift-diffusion equation."""
    h = length / cells
    ones = np.ones(cells - 1)
    return solve_walk(ones * (diffusion / h**2 + velocity / (2 * h)),
                      ones * (diffusion / h**2 - velocity / (2 * h)),
                      round(x / h))


def exit_in_potential(x, length, energy_over_kt, cells=200000):
    """Ratio of integrals of exp(U/kT), by the midpoint rule."""
    y = (np.arange(cells) + 0.5) * length / cells
    weight = np.exp(energy_over_kt(y))
    return weight[:round(x / length * cells)].sum() / weight.sum()


# Inputs: rough or chosen values for an oxygen ion in a tantalum oxide film
L = 20.0
x0 = 5.0
temperature = 400.0
charge = 2                     # magnitude, in elementary charges
drop = 0.04                    # V, total internal drop, driving the ion to L
hop = 0.25
permittivity = 25.0
D_cm2 = 1e-16
D = D_cm2 * 1e14               # nm^2/s
working_field = 1.0            # MV/cm
breakdown_field = 5.0          # MV/cm, rough
near_start = 0.5               # start close to the face at 0
kT = const.k * temperature / const.e
kappa = charge * drop / L / kT
v = kappa * D
p = exit_probability(x0, L, kappa)
mean_time = (L * p - x0) / v

# Symbolic check of the differential equation, boundary values and limits
xs, Ls, ks = sp.symbols("x L kappa", positive=True)
ps = (1 - sp.exp(-ks * xs)) / (1 - sp.exp(-ks * Ls))
assert sp.simplify(sp.diff(ps, xs, 2) + ks * sp.diff(ps, xs)) == 0
assert ps.subs(xs, 0) == 0 and sp.simplify(ps.subs(xs, Ls) - 1) == 0
expansion = sp.series(ps, ks, 0, 2).removeO()
assert sp.simplify(expansion - xs / Ls - ks * xs * (Ls - xs) / (2 * Ls)) == 0

# Forward transport equation against the formulas, for both signs of drift
for sign in (1, -1):
    right, left, duration = solve_transport(x0, L, sign * v, D, 400)
    formula = exit_probability(x0, L, sign * kappa)
    assert abs(right - formula) < 1e-5
    assert abs(right + left - 1) < 1e-9
    assert abs(duration / ((L * formula - x0) / (sign * v)) - 1) < 1e-4
p_grid = solve_transport(x0, L, v, D, 400)[0]
right, left, time_zero = solve_transport(x0, L, 0.0, D, 400)
assert abs(right - x0 / L) < 1e-9
assert abs(time_zero / (x0 * (L - x0) / (2 * D)) - 1) < 1e-8
errors = [abs(solve_transport(x0, L, v, D, n)[0] - p) for n in (40, 80)]
assert 3.8 < errors[0] / errors[1] < 4.2

# Strong-drift limits
strong = 1.0                   # 1/nm, so strong*L = 20
right, left, _ = solve_transport(x0, L, strong, 1.0, 800)
assert abs(right - (1 - np.exp(-strong * x0))) < 1e-4
right, left, _ = solve_transport(15.0, L, -strong, 1.0, 800)
assert abs(right / np.exp(-strong * (L - 15.0)) - 1) < 2e-3

# Random-walk simulation with step 1 nm; every walker must leave
walkers = 40000
position = np.full(walkers, round(x0))
right_chance = 0.5 + kappa / 4
exits_right = exits_left = 0
for _ in range(20000):
    position = position + np.where(rng.random(len(position)) < right_chance, 1, -1)
    exits_right += np.count_nonzero(position == round(L))
    exits_left += np.count_nonzero(position == 0)
    position = position[(position > 0) & (position < round(L))]
    if len(position) == 0:
        break
assert exits_right + exits_left == walkers
p_simulated = exits_right / walkers
standard_error = np.sqrt(p_simulated * (1 - p_simulated) / walkers)
assert abs(p_simulated - p) < 4 * standard_error + 2e-4   # 2e-4: finite step

# Thermally activated hopping at the working field
sites = round(L / hop)
kappa_work = charge * working_field * 0.1 / kT
bias = kappa_work * hop
ones = np.ones(sites - 1)
p_hop = solve_walk(ones * np.exp(bias / 2), ones * np.exp(-bias / 2),
                   round(near_start / hop))[0]
p_work = exit_probability(near_start, L, kappa_work)
assert abs(p_hop - p_work) < 1e-9
kappa_measured = 2 / hop * np.tanh(bias / 2)
net_hops = (rng.poisson(20 * np.exp(bias / 2), 400000)
            - rng.poisson(20 * np.exp(-bias / 2), 400000))
ratio_sampled = net_hops.mean() * hop / (net_hops.var() * hop**2 / 2)
assert abs(ratio_sampled / kappa_measured - 1) < 0.012    # sampling error
p_measured = exit_probability(near_start, L, kappa_measured)
assert abs(p_measured - p_hop) > 0.01
miss_work = exit_probability(L - x0, L, -kappa_work)      # exit at 0 instead
weak_bias = kappa * hop
weak_ratio = np.tanh(weak_bias / 2) / (weak_bias / 2)

# Potential-energy formula against the forward equation in a smooth potential
cells = 800
h = L / cells
grid = np.arange(1, cells) * h
wave = 3 * np.pi / L
drift = -1.5 * wave * np.cos(wave * grid)
right = solve_walk(1 / h**2 + drift / (2 * h), 1 / h**2 - drift / (2 * h),
                   round(x0 / h))[0]
assert abs(right - exit_in_potential(x0, L, lambda y: 1.5 * np.sin(wave * y))) < 1e-4

# Image energy between two metallic faces
e2_over_eps = const.e / const.epsilon_0 * 1e9 / permittivity     # eV nm


def image_energy(y):
    s = y / L
    return (charge**2 * e2_over_eps / (16 * np.pi * L)
            * (2 * np.euler_gamma + digamma(s) + digamma(1 - s)))


n = np.arange(-20000, 20001)
image_sum = (np.sum(1 / np.abs(2 * n[n != 0] * L))
             - np.sum(1 / np.abs(2 * x0 - 2 * n * L)))
image_direct = charge**2 * e2_over_eps / (8 * np.pi) * image_sum
assert abs(image_direct - image_energy(x0)) < 1e-8
p_image = exit_in_potential(x0, L, lambda y: image_energy(y) / kT - kappa * y)
p_work_image = exit_in_potential(
    near_start, L, lambda y: image_energy(y) / kT - kappa_work * y)

# Space charge of a uniform density of like ions
ion_density_cm3 = 1e17
ion_density = ion_density_cm3 * 1e-21                            # nm^-3
hill = charge**2 * e2_over_eps * ion_density * L**2 / 8
m = 100
second_difference = (np.diag(np.full(m - 1, 2.0)) - np.diag(np.ones(m - 2), 1)
                     - np.diag(np.ones(m - 2), -1)) / (L / m)**2
poisson = np.linalg.solve(second_difference,
                          np.full(m - 1, charge**2 * e2_over_eps * ion_density))
assert abs(poisson.max() / hill - 1) < 1e-8
p_space = exit_in_potential(
    x0, L, lambda y: 4 * hill * y * (L - y) / L**2 / kT - kappa * y)

# Random barriers along a one-dimensional path
barrier_spread = 0.05
barriers = rng.normal(0, barrier_spread / kT, (4000, sites))
resistance = np.exp(barriers - weak_bias * (np.arange(sites) + 0.5))
start_site = round(x0 / hop)
p_disorder = resistance[:, :start_site].sum(axis=1) / resistance.sum(axis=1)
b = barriers[0]
right = solve_walk(np.exp(-b[1:] + weak_bias / 2),
                   np.exp(-b[:-1] - weak_bias / 2), start_site)[0]
assert abs(right - p_disorder[0]) < 1e-9

# Further sizes
offset = 0.1
p_offset_up = exit_probability(x0, L, charge * (drop + offset) / L / kT)
p_offset_down = exit_probability(x0, L, charge * (drop - offset) / L / kT)
p_room = exit_probability(x0, L, kappa * temperature / 300.0)
wavelength = const.h / np.sqrt(2 * np.pi * 16 * const.atomic_mass
                               * const.k * temperature) * 1e9
field = drop / L * 10                                            # MV/cm

print(f"Film thickness L: {L:.1f} nm")
print(f"Start x: {x0:.1f} nm")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Ion charge magnitude: {charge} e")
print(f"Total internal drop: {drop:.3f} V")
print(f"Field: {field:.3f} MV/cm")
print(f"Diffusion coefficient: {D_cm2:.1e} cm^2/s = {D:.3f} nm^2/s")
print(f"kappa = v/D: {kappa:.5f} 1/nm")
print(f"kappa x: {kappa * x0:.4f} (no unit)")
print(f"kappa L: {kappa * L:.4f} (no unit)")
print(f"exp(-kappa x): {np.exp(-kappa * x0):.4f} (no unit)")
print(f"exp(-kappa L): {np.exp(-kappa * L):.4f} (no unit)")
print(f"Drift velocity v: {v:.3e} nm/s")
print(f"Exit probability at L, formula: {p:.4f}")
print(f"Same, forward equation on grid: {p_grid:.4f}")
print(f"Same, simulated walk: {p_simulated:.4f} +- {standard_error:.4f}")
print(f"Number of simulated walkers: {walkers}")
print(f"Zero-field value x/L: {x0 / L:.4f}")
print(f"First-order estimate: {x0 / L + kappa * x0 * (L - x0) / (2 * L):.4f}")
print(f"Field reversed: {exit_probability(x0, L, -kappa):.4f}")
print(f"Mean exit time: {mean_time:.0f} s = {mean_time / 3600:.2f} h")
print(f"Mean exit time at zero field: {time_zero:.0f} s")
print(f"Grid error ratio on halving the step: {errors[0] / errors[1]:.3f}")
print(f"Hop length a: {hop:.2f} nm")
print(f"Weak field, measured v/D over force/kT: {weak_ratio:.6f}")
print(f"Working field: {working_field:.1f} MV/cm")
print(f"Working field, force/kT: {kappa_work:.3f} 1/nm")
print(f"Working field, force*a/kT: {bias:.3f} (no unit)")
print(f"Working field, measured v/D by tanh law: {kappa_measured:.3f} 1/nm")
print(f"Same, from sampled hop counts: {ratio_sampled:.3f} 1/nm")
print(f"Working field, start {x0:.1f} nm, exit at 0: {miss_work:.2e}")
print(f"Working field, start {near_start:.1f} nm, hopping: {p_hop:.4f}")
print(f"Same, formula with force/kT: {p_work:.4f}")
print(f"Same, formula with measured v/D: {p_measured:.4f}")
print(f"Same, force/kT plus image attraction: {p_work_image:.4f}")
print(f"Relative permittivity: {permittivity:.0f}")
print(f"Image energy at x = {x0:.1f} nm: {image_energy(x0):.5f} eV")
print(f"Weak field with image attraction: {p_image:.4f}")
print(f"Weak field, drop higher by {offset:.1f} V: {p_offset_up:.4f}")
print(f"Weak field, drop lower by {offset:.1f} V: {p_offset_down:.4f}")
print(f"Assumed density of other ions: {ion_density_cm3:.1e} cm^-3")
print(f"Space-charge energy at mid-film: {hill:.5f} eV")
print(f"Weak field with space charge: {p_space:.4f}")
print(f"Assumed barrier spread: {barrier_spread:.2f} eV")
print(f"Random barriers, mean probability: {p_disorder.mean():.4f}")
print(f"Random barriers, standard deviation: {p_disorder.std():.4f}")
print(f"Same drop at 300 K: {p_room:.4f}")
print(f"Thermal wavelength of oxygen ion: {wavelength:.4f} nm")
print(f"Rough breakdown field: {breakdown_field:.0f} MV/cm")
print(f"Weak field / breakdown field: {field / breakdown_field:.4f}")
print(f"Working field / breakdown field: {working_field / breakdown_field:.2f}")
print("verified")
```

It prints:

```
Film thickness L: 20.0 nm
Start x: 5.0 nm
Temperature: 400 K
Thermal energy kT: 0.03447 eV
Ion charge magnitude: 2 e
Total internal drop: 0.040 V
Field: 0.020 MV/cm
Diffusion coefficient: 1.0e-16 cm^2/s = 0.010 nm^2/s
kappa = v/D: 0.11605 1/nm
kappa x: 0.5802 (no unit)
kappa L: 2.3209 (no unit)
exp(-kappa x): 0.5598 (no unit)
exp(-kappa L): 0.0982 (no unit)
Drift velocity v: 1.160e-03 nm/s
Exit probability at L, formula: 0.4882
Same, forward equation on grid: 0.4882
Same, simulated walk: 0.4879 +- 0.0025
Number of simulated walkers: 40000
Zero-field value x/L: 0.2500
First-order estimate: 0.4676
Field reversed: 0.0856
Mean exit time: 4105 s = 1.14 h
Mean exit time at zero field: 3750 s
Grid error ratio on halving the step: 4.001
Hop length a: 0.25 nm
Weak field, measured v/D over force/kT: 0.999930
Working field: 1.0 MV/cm
Working field, force/kT: 5.802 1/nm
Working field, force*a/kT: 1.451 (no unit)
Working field, measured v/D by tanh law: 4.961 1/nm
Same, from sampled hop counts: 4.956 1/nm
Working field, start 5.0 nm, exit at 0: 2.52e-13
Working field, start 0.5 nm, hopping: 0.9450
Same, formula with force/kT: 0.9450
Same, formula with measured v/D: 0.9163
Same, force/kT plus image attraction: 0.2849
Relative permittivity: 25
Image energy at x = 5.0 nm: -0.01198 eV
Weak field with image attraction: 0.3469
Weak field, drop higher by 0.1 V: 0.8690
Weak field, drop lower by 0.1 V: 0.0440
Assumed density of other ions: 1.0e+17 cm^-3
Space-charge energy at mid-film: 0.01448 eV
Weak field with space charge: 0.4408
Assumed barrier spread: 0.05 eV
Random barriers, mean probability: 0.4684
Random barriers, standard deviation: 0.1305
Same drop at 300 K: 0.5642
Thermal wavelength of oxygen ion: 0.0218 nm
Rough breakdown field: 5 MV/cm
Weak field / breakdown field: 0.0040
Working field / breakdown field: 0.20
verified
```
